# Line strengths inside an LS multiplet

Consider carbon atoms in a model process plasma. The multiplet C I $2p^2\,{}^3P - 2p3s\,{}^3P$ at 165.7 nm consists of several lines, one for each allowed pair of lower and upper $J$. Under the three premises stated below, the relative strengths of these lines follow from angular momentum alone:

$$
\mathcal S(J,J')=(2J+1)(2J'+1)
\begin{Bmatrix} L & J & S\\ J' & L' & 1\end{Bmatrix}^2
\frac{\mathcal S_{\rm mult}}{2S+1},
\qquad
\mathcal S_{\rm mult}=(2S+1)\,|\langle L\|D\|L'\rangle|^2 .
$$

The array in braces is a Wigner 6j symbol. Two derivations follow: the first couples state vectors, the second takes traces of projectors.

## Premises and conventions

Unprimed quantum numbers belong to the lower term and primed ones to the upper term. Angular momentum operators are in units of $\hbar$. The premises are:

1. Each level is a pure LS state, with $\mathbf J=\mathbf L+\mathbf S$ and the same $S$ in both terms.
2. The spatial wavefunctions of a term do not depend on $J$.
3. The electric dipole operator $\mathbf D=-e\sum_n\mathbf r_n$ acts on the electron positions and leaves the spin state unchanged.

The line strength is the sum over all magnetic substates and all polarisations,

$$
\mathcal S(J,J')=\sum_{M,M',q}|\langle JM|D_q|J'M'\rangle|^2 ,
$$

where $q=-1,0,1$ labels the spherical components. The sum over $q$ equals the sum over the Cartesian components $i=x,y,z$, because the two sets are related by a unitary transformation.

The Wigner–Eckart theorem is used in the form

$$
\langle Lm|D_q|L'm'\rangle=(-1)^{L-m}
\begin{pmatrix}L&1&L'\\-m&q&m'\end{pmatrix}R,
\qquad R=\langle L\|D\|L'\rangle ,
$$

with a 3j symbol in parentheses. The same form holds with $J,M$ in place of $L,m$. The squares of a 3j symbol, summed over all its projections, give 1. Therefore

$$
\sum_{m,m',q}|\langle Lm|D_q|L'm'\rangle|^2=|R|^2,
\qquad
\mathcal S(J,J')=|\langle J\|D\|J'\rangle|^2 .
$$

The task is to express $\langle J\|D\|J'\rangle$, or its squared magnitude, through $R$.

## First derivation: coupling the state vectors

### Step 1: expand the coupled states

With standard phases, a level is built from orbital and spin states as

$$
|JM\rangle=\sum_{m,\sigma}(-1)^{L-S+M}\sqrt{2J+1}
\begin{pmatrix}L&S&J\\m&\sigma&-M\end{pmatrix}|Lm\rangle|S\sigma\rangle .
$$

The upper state has the same form with primes on $L,J,m,M$. The dipole operator leaves $\sigma$ unchanged, so a single spin projection is shared by both states:

$$
\begin{aligned}
\langle JM|D_q|J'M'\rangle={}&\sqrt{(2J+1)(2J'+1)}\,R\sum_{m,m',\sigma}(-1)^{p}\\
&\times\begin{pmatrix}L&S&J\\m&\sigma&-M\end{pmatrix}
\begin{pmatrix}L'&S&J'\\m'&\sigma&-M'\end{pmatrix}
\begin{pmatrix}L&1&L'\\-m&q&m'\end{pmatrix},
\end{aligned}
$$

where $p=(L-S+M)+(L'-S+M')+(L-m)$.

### Step 2: bring the sum to standard form

A cyclic permutation of columns leaves a 3j symbol unchanged. Exchanging two columns multiplies it by $-1$ to the power of the sum of its upper entries, and so does reversing all projections. In the second symbol both operations are applied, and their signs cancel. The three symbols become

$$
\begin{pmatrix}J&L&S\\-M&m&\sigma\end{pmatrix}
\begin{pmatrix}L'&J'&S\\-m'&M'&-\sigma\end{pmatrix}
\begin{pmatrix}L'&L&1\\m'&-m&q\end{pmatrix}.
$$

The standard contraction identity, which can serve as the definition of the 6j symbol, states that this product, weighted with $(-1)^{L'+L+S+m'+m-\sigma}$ and summed over $m,m',\sigma$, equals

$$
\begin{pmatrix}J&J'&1\\-M&M'&q\end{pmatrix}
\begin{Bmatrix}J&J'&1\\L'&L&S\end{Bmatrix}.
$$

### Step 3: account for the sign

The weight in the identity differs from $(-1)^p$ by a factor whose exponent is

$$
p-(L'+L+S+m'+m-\sigma)=L-3S+M+M'-m'+\sigma-2m .
$$

The second 3j symbol requires $M'=m'+\sigma$, which turns the exponent into $L-3S+M+2\sigma-2m$. For integer $L$ the term $2m$ is even. The numbers $2\sigma$ and $2S$ have the same parity. The factor is thus $(-1)^{L-S+M}$, which does not depend on the summation indices and moves outside the sum:

$$
\langle JM|D_q|J'M'\rangle=(-1)^{L-S+M}\sqrt{(2J+1)(2J'+1)}\,R
\begin{pmatrix}J&J'&1\\-M&M'&q\end{pmatrix}
\begin{Bmatrix}J&J'&1\\L'&L&S\end{Bmatrix}.
$$

### Step 4: read off the reduced element

The Wigner–Eckart theorem for $J$ contains the 3j symbol with its last two columns exchanged, which adds a factor $(-1)^{J+J'+1}$. Dividing by $(-1)^{J-M}$ and using that $2M$ and $2S$ have the same parity gives

$$
\langle J\|D\|J'\rangle=(-1)^{L+S+J'+1}\sqrt{(2J+1)(2J'+1)}
\begin{Bmatrix}L&J&S\\J'&L'&1\end{Bmatrix}R .
$$

Here the 6j symbol has been rearranged by permuting columns and exchanging upper and lower entries in two columns, which leaves its value unchanged. Squaring the magnitude yields

$$
\mathcal S(J,J')=(2J+1)(2J'+1)
\begin{Bmatrix}L&J&S\\J'&L'&1\end{Bmatrix}^2|R|^2 .
$$

### Step 5: add the lines

Orthogonality of the 6j symbols states that

$$
\sum_{J'}(2J'+1)(2L+1)
\begin{Bmatrix}L&J&S\\J'&L'&1\end{Bmatrix}^2=1 .
$$

All lines that share one lower level therefore add up to

$$
\sum_{J'}\mathcal S(J,J')=\frac{2J+1}{2L+1}|R|^2 .
$$

The sum of $2J+1$ over the lower term counts its states and equals $(2L+1)(2S+1)$. Hence $\mathcal S_{\rm mult}=(2S+1)|R|^2$. Replacing $|R|^2$ by $\mathcal S_{\rm mult}/(2S+1)$ completes the first derivation.

## Second derivation: traces of projectors

### Step 1: write the strength as a trace

Let $P_J$ project onto the lower level $J$ and $P'_{J'}$ onto the upper level $J'$. Let $D_i$ denote the part of the dipole component that maps the upper term to the lower one. The sum over substates is then a trace,

$$
\mathcal S(J,J')=\sum_i\operatorname{Tr}\!\left[P_J D_i P'_{J'}D_i^\dagger\right].
$$

No phases of individual states appear in this expression.

### Step 2: treat the polarisation as a spin of one

Introduce a three-dimensional space with unit vectors $\mathbf e_i$ and the matrices $(T_k)_{ij}=-i\varepsilon_{kij}$. They satisfy the commutation rules of an angular momentum with quantum number 1. Define a map from the upper orbital space to the product of the lower orbital space and this vector space:

$$
V|\phi\rangle=\sum_i D_i|\phi\rangle\otimes\mathbf e_i .
$$

Because $\mathbf D$ is a vector operator, $L_kD_i-D_iL'_k=i\sum_j\varepsilon_{kij}D_j$. It follows that

$$
(L_k+T_k)V|\phi\rangle
=\sum_i\Big(L_kD_i-i\sum_j\varepsilon_{kij}D_j\Big)|\phi\rangle\otimes\mathbf e_i
=VL'_k|\phi\rangle .
$$

The map $V$ thus carries the upper angular momentum $\mathbf L'$ into the sum $\mathbf L+\mathbf T$.

### Step 3: find the normalisation

The operator $V^\dagger V=\sum_iD_i^\dagger D_i$ commutes with every component of $\mathbf L'$. By Schur's lemma it is a number $v$ times the identity. Its trace is $|R|^2$ and the space has $2L'+1$ dimensions, so

$$
v=\frac{|R|^2}{2L'+1} .
$$

Coupling $L$ with 1 produces the value $L'$ once. The range of $V$ is this subspace, provided $R\neq0$. With $\Pi_{L'}$ as its projector,

$$
VV^\dagger=\frac{|R|^2}{2L'+1}\,\Pi_{L'} .
$$

### Step 4: include the electron spin

Extend $V$ so that it leaves the spin state unchanged. It then carries $\mathbf L'+\mathbf S$ into $\mathbf L+\mathbf S+\mathbf T$. If $Q_{J'}$ projects onto quantum number $J'$ of this threefold sum, then $VP'_{J'}=Q_{J'}V$. The trace from Step 1 becomes

$$
\mathcal S(J,J')=\operatorname{Tr}\!\left[P_JVP'_{J'}V^\dagger\right]
=\frac{|R|^2}{2L'+1}\operatorname{Tr}\!\left[P_J\,Q_{J'}\,\Pi_{L'}\right].
$$

All three projectors act in the product space of $L$, $S$ and 1. They fix the results of three additions: $L$ with $S$ gives $J$, $L$ with 1 gives $L'$, and all three together give $J'$.

### Step 5: evaluate the trace

For each projection $M'$ of the total $J'$ there is one normalised state $|a\rangle$ in which $L$ and $S$ first form $J$. There is also one normalised state $|b\rangle$ in which $L$ and 1 first form $L'$. Rotational invariance makes their overlap independent of $M'$. Hence

$$
\operatorname{Tr}\!\left[P_J\,Q_{J'}\,\Pi_{L'}\right]=(2J'+1)\,|\langle a|b\rangle|^2 .
$$

Racah's relation between the two coupling orders reads

$$
|\langle a|b\rangle|^2=(2J+1)(2L'+1)
\begin{Bmatrix}S&L&J\\1&J'&L'\end{Bmatrix}^2 .
$$

A permutation of columns turns this symbol into the one in the result. The factor $2L'+1$ cancels, and

$$
\mathcal S(J,J')=(2J+1)(2J'+1)
\begin{Bmatrix}L&J&S\\J'&L'&1\end{Bmatrix}^2|R|^2 .
$$

### Step 6: add the lines

The projectors $P_J$ add up to the identity, and so do the $Q_{J'}$. The sum over all lines leaves $\operatorname{Tr}\Pi_{L'}$, taken in the space that includes the electron spin. This trace is $(2L'+1)(2S+1)$. The total is again $\mathcal S_{\rm mult}=(2S+1)|R|^2$, and the second derivation is complete.

## What each route assumes

Both routes rest on the three physical premises stated at the start: pure LS states, spatial wavefunctions independent of $J$, and a dipole operator that leaves the spin alone. They differ in the mathematics they call upon.

| | First derivation | Second derivation |
|---|---|---|
| Starting object | matrix element between coupled states | trace over complete levels |
| Role of the dipole operator | Wigner–Eckart theorem for its components | commutation rule of a vector operator |
| Key theorem | contraction of three 3j symbols | Schur's lemma |
| Entry of the 6j symbol | contraction identity | overlap of two coupling orders |
| Phases of states | needed until the final square | not needed |
| Total strength | orthogonality of 6j symbols | completeness of projectors |

The first route also supplies the sign of $\langle J\|D\|J'\rangle$. The second supplies the squared magnitude.

## Closed formulas for equal orbital momenta

For $L'=L\geq1$ the strengths can be written without 6j symbols. Identify the two orbital spaces by their labels $m$. By the Wigner–Eckart theorem $D_i=d\,L_i$ with a constant $d$, and

$$
|R|^2=|d|^2L(L+1)(2L+1).
$$

Within one level with $J>0$ the projection theorem replaces $\mathbf L$ by $g\mathbf J$, where

$$
g=\frac{J(J+1)+L(L+1)-S(S+1)}{2J(J+1)} .
$$

The trace of $\mathbf J^2$ over the level is $J(J+1)(2J+1)$. This gives

$$
\frac{\mathcal S(J,J)}{|R|^2}=\frac{(2J+1)\,[J(J+1)+L(L+1)-S(S+1)]^2}{4J(J+1)L(L+1)(2L+1)} .
$$

The lines with $J'=J-1$ have

$$
\frac{\mathcal S(J,J-1)}{|R|^2}=\frac{(J+L+S+1)(J+L-S)(J+S-L)(L+S+1-J)}{4J\,L(L+1)(2L+1)} .
$$

The proof runs downwards in $J$. Since the $L_i$ are Hermitian, $\mathcal S(J,J+1)=\mathcal S(J+1,J)$. The sum over lines from a lower level then reads

$$
\mathcal S(J,J-1)+\mathcal S(J,J)+\mathcal S(J+1,J)=\frac{2J+1}{2L+1}|R|^2 .
$$

At the largest value $J=L+S$ the third term vanishes, as the factor $L+S+1-J$ in the formula requires when $J$ is raised by one. Each lower step fixes one new strength. Inserting the two formulas satisfies the sum identically in $J$, $L$ and $S$, which proves them.

## The carbon multiplet

Both terms are ${}^3P$, so $L=L'=S=1$, and $J$ and $J'$ take the values 0, 1 and 2. The share of a line in the total strength is

$$
w(J,J')=\frac{\mathcal S(J,J')}{\mathcal S_{\rm mult}}
=\frac{(2J+1)(2J'+1)}{3}
\begin{Bmatrix}1&J&1\\J'&1&1\end{Bmatrix}^2 .
$$

| Lower $J$ | Upper $J'$ | Share $w$ | Share in percent |
|---|---|---|---|
| 2 | 2 | 5/12 | 41.67 |
| 2 | 1 | 5/36 | 13.89 |
| 1 | 2 | 5/36 | 13.89 |
| 1 | 1 | 1/12 | 8.33 |
| 1 | 0 | 1/9 | 11.11 |
| 0 | 1 | 1/9 | 11.11 |

The pair $J=J'=0$ is absent, because 0 and 1 cannot be coupled to 0. The six shares add up to 1.

### From strength to emission rate

With $\mathcal S$ in units of charge squared times length squared, the spontaneous emission rate from an upper level $J'$ to a lower level $J$ is

$$
A_{J'J}=\frac{\omega^3}{3\pi\varepsilon_0\hbar c^3}\,\frac{\mathcal S(J,J')}{2J'+1},
\qquad \omega=\frac{2\pi c}{\lambda} .
$$

Assign the common wavelength $\lambda=$ 165.7 nm to all six lines. The sum over lower levels follows from the sum over lines with the roles of the two terms exchanged:

$$
\Gamma=\sum_JA_{J'J}=\frac{\omega^3}{3\pi\varepsilon_0\hbar c^3}\,\frac{|R|^2}{2L'+1} .
$$

This total does not depend on $J'$. In this model all three upper levels have the same radiative lifetime for decay through the multiplet.

Take an assumed reduced element $|R|=$ 1.5 $ea_0$, with $a_0$ the Bohr radius. The model then gives $\Gamma=$ 3.34 × 10⁸ s⁻¹ and a lifetime $1/\Gamma=$ 2.99 ns. A different $|R|$ rescales every rate by the same factor and leaves the shares unchanged.

### From emission rate to plasma spectrum

Suppose the upper levels are populated in proportion to their number of states, $2J'+1$, and the plasma does not reabsorb the light. The emitted power in a line is proportional to the population times $A_{J'J}$ times the photon energy. The factor $2J'+1$ cancels, and at a common wavelength the powers stand in the ratio of the shares in the table.

Two lines from the same upper level need no assumption about populations. For $J'=1$ the photons divide among the lower levels $J=2,1,0$ in the ratio $5:3:4$.

## Hyperfine components

The derivations use two properties: $\mathbf D$ is a vector operator with respect to one angular momentum, and it commutes with the other. Both properties hold for the electronic $\mathbf J$ and a nuclear spin $\mathbf I$, with total $\mathbf F=\mathbf J+\mathbf I$. For pure $J$ and $J'$, replace $L,S,J$ by $J,I,F$, and likewise for the primed quantities:

$$
\mathcal S(F,F')=(2F+1)(2F'+1)
\begin{Bmatrix}J&F&I\\F'&J'&1\end{Bmatrix}^2
|\langle J\|D\|J'\rangle|^2 .
$$

For half-integer $J$, Steps 3 and 4 of the first derivation each gain a factor $-1$: the counterpart of $2m$ is odd, and the counterparts of $2M$ and $2S$ have opposite parity. The two factors cancel. The components of one fine-structure line add up to $(2I+1)|\langle J\|D\|J'\rangle|^2$.

As an example, take the line $J=2$, $J'=1$ and an assumed nuclear spin $I=1/2$. The shares of its components are:

| Lower $F$ | Upper $F'$ | Share | Share in percent |
|---|---|---|---|
| 5/2 | 3/2 | 3/5 | 60.00 |
| 3/2 | 3/2 | 1/15 | 6.67 |
| 3/2 | 1/2 | 1/3 | 33.33 |

The pair $F=5/2$, $F'=1/2$ is absent because the two values differ by more than 1. The three shares add up to 1.